Comment: Does a larger energy release always speed up charge capture?

**The argument under review**

The argument concerns a hole trap in silicon dioxide, close to the interface with a semiconductor. Capturing a hole releases electronic energy, which the vibrations of the defect and its surroundings must take up. A rate calculation for two traps, with everything except the release held fixed, finds that the trap releasing 2 eV captures about a hundred times faster than the one releasing 1 eV. The argument then concludes: "The reaction runs downhill, and a steeper descent is a faster one. A trap releasing 3 eV must therefore be faster still. Detailed balance agrees, since a larger release suppresses the return."

The calculation orders the first two traps correctly, although its factor of a hundred belongs to classical vibration at 300 K; the quantum values found below give about fifty. Does the conclusion for the third follow? To decide, one needs the energy that the defect must acquire before the hole can be captured, and not only the energy given out afterwards.

**The two energy curves**

Let one effective vibration represent the motion of the defect. Its coordinate u is zero at the equilibrium geometry before capture and one at the equilibrium geometry after capture. Take both curves as parabolas of equal curvature:

V_i = L u²

V_f = L(u − 1)² − D

Here D is the energy released between the two minima, measured from the energy level that the hole occupies. The reorganisation energy L is the height of the final curve above its own minimum at the initial geometry, since V_f(0) − V_f(1) = L. Both are positive in the cases compared first.

The electronic coupling V between the two states is assumed weak and independent of u. Capture is then a rare transition between the curves. Classically, the nuclei keep their positions and momenta while the electronic state changes, so energy is conserved only where the curves cross. Expanding the square in V_f gives the vertical gap:

V_f − V_i = L u² − 2L u + L − D − L u² = L − D − 2L u

Setting it to zero locates the crossing:

u_c = (L − D)/(2L)

The barrier is the height of this point above the initial minimum:

E_b = L u_c² = L (L − D)²/(4L²) = (L − D)²/(4L)

Its slope with respect to the release is

dE_b/dD = −(L − D)/(2L)

For D < L the slope is negative, and more release means a lower barrier. At D = L the barrier vanishes. For D > L the slope is positive and the barrier rises again. This last range is the inverted regime.

The geometry shows what the word "downhill" conceals. Increasing D lowers the whole final curve. At first this slides the crossing down the initial parabola towards its minimum. At D = L the final curve passes through that minimum. Lowering it further carries the crossing up the other side, to u < 0. The defect must now be distorted away from its final geometry before the curves meet. At the undistorted geometry the final curve lies too low, and without a photon or a quantum vibrational transition the surplus has nowhere to go.

**What detailed balance does and does not say**

The reverse process starts from the final minimum, at energy −D, and needs

E_b + D = [(L − D)² + 4LD]/(4L) = (L + D)²/(4L)

For D > 0 this grows with D throughout. The argument is right that the return becomes harder. But detailed balance fixes a ratio,

k_reverse/k_forward = exp(−D/kT),

for one pair of electronic states and equal curvatures; unequal curvatures multiply it by a factor that does not depend on D. The ratio can fall while both rates fall. It contains no information on whether the forward rate has risen.

**From barrier to classical rate**

For weak coupling, Fermi's golden rule gives the rate between one initial and one final electronic state as

k = (2π/ħ)|V|² G

where G is the thermally averaged density of energy-conserving transitions, in 1/eV. Classically G is the average of δ(V_f − V_i) over the initial Boltzmann distribution. The kinetic energy is the same for both curves and cancels from the average. The normalised distribution of the coordinate is

P(u) = √(L/(πkT)) exp(−L u²/kT)

The gap changes with u at the rate −2L, so δ(V_f − V_i) = δ(u − u_c)/(2L). Hence

G = P(u_c)/(2L) = exp(−E_b/kT)/√(4πLkT)

The prefactor does not depend on D. At fixed V, L and T, the classical rate therefore has its maximum at D = L. A comparison between chemically different defects may change V and L as well, and this theorem does not then order their rates.

**The three traps**

Take L = 2.0 eV and T = 300 K, so that kT = 0.02585 eV. The barriers are

D = 1 eV: E_b = (2 − 1)²/8 = 0.125 eV

D = 2 eV: E_b = 0

D = 3 eV: E_b = (2 − 3)²/8 = 0.125 eV

The crossings lie at u = 0.25, 0 and −0.25. The classical values of G are 0.00986, 1.24 and 0.00986 per eV. From the first trap to the second the rate rises by 1.24/0.00986 ≈ 126, which is the trend that the argument saw. From the second to the third it falls by the same factor. The extrapolation fails because it continues a trend through its turning point.

**Does quantum motion remove the turnover?**

A fair reply would be that nuclei can tunnel. The same two parabolas can be treated quantum mechanically. Let the vibration have quantum ħω, let S = L/ħω be the Huang–Rhys factor, and let

n = 1/[exp(ħω/kT) − 1]

be the mean number of phonons. With zero-point energy omitted from both curves, the initial vibrational Hamiltonian is H_i = ħω a†a. The final one, measured from its own minimum, is H_f = U H_i U†, where U = exp[√S(a† − a)] displaces the oscillator.

The golden rule needs the distribution of the vibrational energy gained. Its Fourier transform is the thermal average

C(t) = ⟨exp(iH_i t/ħ) exp(−iH_f t/ħ)⟩ = ⟨U(t) U†⟩

Write θ = ωt. Since a†(t) = a† exp(iθ), the two exponents in this product are

A = √S[a† exp(iθ) − a exp(−iθ)]

B = −√S(a† − a)

Their commutator is a number, [A, B] = −S[exp(iθ) − exp(−iθ)] = −2iS sin θ. Therefore exp(A)exp(B) = exp(A + B) exp(−iS sin θ).

The sum is A + B = αa† − α*a, with α = √S[exp(iθ) − 1] and |α|² = 2S(1 − cos θ). In a thermal oscillator such a linear operator has Gaussian statistics, so the average of its exponential is exp[⟨(A + B)²⟩/2]. With ⟨a†a⟩ = n and ⟨aa†⟩ = n + 1, ⟨(A + B)²⟩ = −|α|²(2n + 1). Collecting the factors gives

ln C = −S(2n + 1)(1 − cos θ) − iS sin θ

= −S(2n + 1) + S(n + 1)exp(−iθ) + S n exp(iθ)

The term in exp(−iθ) adds a phonon and the term in exp(iθ) removes one. The probability W_p of a net gain of p phonons is the coefficient of exp(−ipθ) in C. To extract it, put exp(−iθ) = w√(n/(n + 1)). The last two terms become S√(n(n + 1))(w + 1/w). The modified Bessel functions I_p are defined by

exp[(x/2)(w + 1/w)] = Σ_p I_p(x) w^p

With x = 2S√(n(n + 1)), and w restored in terms of exp(−iθ), this yields

W_p = exp[−S(2n + 1)] ((n + 1)/n)^(p/2) I_p(x)

Energy conservation requires D = pħω. A single undamped mode would give sharp lines. In a solid, other modes broaden them. I assume a broadening comparable with ħω, so that the lines merge, and use the smooth envelope G = W_p/ħω. This requires a broadening whose tails fall off quickly, as a Gaussian's do, and values far out in the tail of G are then good only to their order of magnitude.

**Two limits of the quantum rate**

The form of ln C describes independent Poisson additions and removals of phonons, with means S(n + 1) and Sn. The vibrational energy gained therefore has

mean = Sħω[(n + 1) − n] = L

variance = S(ħω)²(2n + 1) = Lħω coth(ħω/2kT)

third cumulant = S(ħω)³[(n + 1) − n] = L(ħω)²

At high temperature 2n + 1 tends to 2kT/ħω, and the variance tends to 2LkT. The higher cumulants, divided by the matching power of the standard deviation, tend to zero. What remains is a Gaussian of mean L and variance 2LkT:

G → exp[−(D − L)²/(4LkT)]/√(4πLkT)

This is the classical result.

At zero temperature n = 0, and C = exp[−S + S exp(−iθ)]. Expanding the exponential gives

W_p = exp(−S) S^p/p!, for p ≥ 0

W_(p+1)/W_p = S/(p + 1)

The ratio exceeds one while p + 1 < S and is below one when p + 1 > S. Even with no thermal energy, then, the rate first rises with release and then falls, with its turning point at D ≈ L. Tunnelling makes capture possible without activation, but it does not remove the inverted regime from this model.

For the three traps at 300 K, with ħω = 0.05 eV and S = 40, the quantum values of G are 0.0205, 1.09 and 0.0313 per eV. The third trap is slower than the second by 1.09/0.0313 ≈ 35, where the classical factor was 126. The quantum values at 1 and 3 eV are no longer equal. The positive third cumulant gives the distribution a longer tail towards large release, which favours the 3 eV trap.

The temperature dependence changes as well. Define the apparent activation energy as −d ln G/d(1/kT). Classically ln G contains −E_b/kT + ½ ln(1/kT), so the definition gives E_b − kT/2 = 0.125 − 0.013 = 0.112 eV at 3 eV release. The quantum value is 0.038 eV. The variance formula gives most of the reason: zero-point motion keeps the distribution wide as the temperature falls. The longer tail towards large release lowers the value further. A weak temperature dependence is therefore no proof that the classical curves cross near the initial minimum.

**Unequal curvatures**

Equal parabolas are a special case. Let r be the final curvature divided by the initial one, and keep L defined on the final curve. Then V_i = (L/r)u², and the crossing condition is

L(1 − 1/r)u² − 2L u + L − D = 0

The barrier is zero only if the curves cross at u = 0, and this again requires D = L. Solving the condition for D gives

D = L − 2L u + L(1 − 1/r)u²

dD/du = −2L + 2L(1 − 1/r)u

For r > 1 and u < 0 the derivative is negative, so a larger D pushes the crossing further out and up the initial curve. For r < 1 the same holds until u = −r/(1 − r), where the derivative vanishes. Substitution there gives D = L + Lr/(1 − r) = L/(1 − r), beyond which the curves no longer cross. The classical channel then closes.

At D = 3 eV and r = 0.8 the condition reduces to u² + 8u + 2 = 0. The root nearer zero is u = −4 + √14 = −0.2583, and E_b = 2.5 × 0.2583² ≈ 0.167 eV. For r = 1.2 the barrier is 0.100 eV. The turnover survives, but the size of the classical slowdown is sensitive (the quantum rate responds less strongly): relative to equal curvatures, the Boltzmann factor at 300 K falls about fivefold in the first case and rises by about 2.6 in the second.

**When another band supplies the missing path**

The barrier formula concerns one pair of electronic states. A real trap faces bands of them, and here the argument could reach a correct conclusion for a reason it does not give.

When a trap captures a hole, an electron leaves the trap. If it fills a hole at the valence-band edge, the release is D. If the trap level is high enough, the electron may instead enter an empty conduction-band state at energy ε above that band's edge. The release is then

D′ = D − E_g − ε

where E_g is the band gap. Either path leaves the trap with the same charge. The second path needs no hole, so a trap level above the conduction-band edge cannot keep its electron in equilibrium and empties whether or not holes are present. If D − E_g exceeds L, the choice ε = D − E_g − L makes D′ = L, and some conduction-band state offers a path with no barrier. Holes deeper in the valence band give no such help: they release more than D and lie further into the inverted regime.

Compare silicon and 4H-SiC, with rough gaps of 1.1 and 3.2 eV, for the same D = 3 eV and the same trap parameters. These are two different defects: the valence-band edges of the two semiconductors lie at different energies relative to the oxide, so a single defect would not release the same energy on both. At the conduction-band edge,

Si: D′ = 3 − 1.1 = 1.9 eV, E_b = 0.1²/8 = 0.00125 eV

4H-SiC: D′ = 3 − 3.2 = −0.2 eV, E_b = 2.2²/8 = 0.605 eV

For equal electronic coupling, the quantum rate per state along the second path, divided by that along the direct path, is 34 for silicon and about 1 × 10⁻⁸ for 4H-SiC. A full rate also needs the number of available states and their own couplings. In silicon the second path can hide the slowdown, whereas in 4H-SiC it is negligible here unless those factors favour it by many orders of magnitude.

**Can a gate field reveal the inverted regime?**

Suppose the trap lies x = 1.0 nm inside the oxide on 4H-SiC and releases 2.4 eV at zero field. A negative gate bias raises the trap level relative to the semiconductor by eFx, where e is the elementary charge and F the oxide field. A field of 1 MV/cm across 1 nm corresponds to 0.1 eV, so

F = 4 MV/cm: D = 2.4 + 0.4 = 2.8 eV, E_b = 0.8²/8 = 0.080 eV

F = 6 MV/cm: D = 2.4 + 0.6 = 3.0 eV, E_b = 0.125 eV

The quantum G falls to 0.296 of its former value; the classical one would fall to 0.175. The measured capture rate of the trap would also contain factors that grow with field. Two of them are estimated first.

First, the field lowers the barrier through which the hole tunnels to reach the trap. With a rough barrier φ = 2.9 eV and an oxide mass m of half the electron mass, the tunnelling factor is estimated as

exp{−(2/ħ) ∫₀ˣ √[2m(φ − eFs)] ds}

It increases by 1.25. Second, if holes balance all the gate charge, Gauss's law makes their sheet density proportional to F, which gives a factor 6/4 = 1.5. The product is

0.296 × 1.25 × 1.5 ≈ 0.56

With these factors alone, total capture still slows, but by less than a factor of two. With a harder mode of 0.10 eV the product is 0.89, close enough to one for a modest neglected effect to reverse the trend. A rate that rises with field would therefore not disprove the inverted regime. A rate that falls would point to it, because for D well below L all three factors grow with field, but only if no neglected effect causes the fall.

Confinement at the interface has two further effects, and they oppose each other. It pushes the lowest hole level away from the band edge. A triangular well with the mean field of the hole layer and the free-electron mass gives roughly 0.15 eV at the lower field and 0.19 eV at the higher; the true shifts depend on the hole mass and the shape of the well. If the trap level follows the band edge, the releases become about 2.947 and 3.192 eV. Both now lie on a steeper part of the barrier curve, which rises by about 0.066 eV between them instead of 0.045 eV. The classical ratio then falls from 0.175 to about 0.08, which favours the slowdown.

Confinement also presses each hole against the oxide. In a triangular well, the hole density that reaches into the oxide grows roughly in proportion to the field, which gives another factor near 1.5. The shifted hole level also sees a slightly lower tunnelling barrier. Both changes raise the rate. For the 0.05 eV mode the opposing effects nearly cancel, and the slowdown remains. For the 0.10 eV mode the total comes close to one or above it, so this estimate does not settle whether capture slows or speeds up with field.

**How far the numbers reach a real device**

The parameters are rough values for a hole trap in SiO2 on 4H-SiC, not those of an identified defect. A field of 6 MV/cm is a stress condition, below a rough breakdown field of 10 MV/cm. The assumption of classical vibration matters greatly. At 300 K it gives a ratio G(3 eV)/G(2 eV) of 0.008; the quantum result is 0.029 for a 0.05 eV mode and 0.10 for a 0.10 eV mode. At 450 K, a hot device, the 0.05 eV mode gives 0.062. The energy spread of the holes at 6 MV/cm, with their Fermi level 0.022 eV inside the lowest subband, multiplies the classical 3 eV rate by 0.74. The quantum rate falls less steeply with release and is reduced less. This estimate takes the hole mass as the free-electron mass in every direction, whereas the masses in 4H-SiC depend on direction. An amorphous oxide also contains traps with different L, D and depth, so an ensemble need not show the turnover of one trap. Radiative capture, anharmonicity beyond unequal curvature, and changes of V with geometry are not included. The computed values are printed in the numerical output below.

**Recommendation**

The claim should be restricted to releases clearly below L, at fixed L and electronic coupling, because the quantum rate peaks slightly before D reaches L. The 3 eV trap on 4H-SiC should be reported as slower than the 2 eV trap within this model, with the quantum rather than the classical factor. For silicon, no conclusion about the total charging rate should be drawn until the conduction-band path has been included.

Computed results

```
Reorganisation energy L: 2.00 eV
Phonon energy: 0.050 eV; Huang-Rhys factor: 40
Temperature: 300 K; kT: 0.02585 eV
Release 1.0 eV: crossing u = 0.250
  classical barrier: 0.1250 eV
  reverse barrier: 1.1250 eV
  classical G: 0.00986 1/eV
  quantum G: 0.02052 1/eV
Release 2.0 eV: crossing u = 0.000
  classical barrier: 0.0000 eV
  reverse barrier: 2.0000 eV
  classical G: 1.24060 1/eV
  quantum G: 1.09081 1/eV
Release 3.0 eV: crossing u = -0.250
  classical barrier: 0.1250 eV
  reverse barrier: 3.1250 eV
  classical G: 0.00986 1/eV
  quantum G: 0.03128 1/eV
G(3 eV)/G(2 eV), classical, 300 K: 0.00794
G(3 eV)/G(2 eV), quantum, 300 K: 0.02868
G(3 eV)/G(2 eV), quantum, 450 K: 0.06238
Same at 300 K, phonon 0.10 eV: 0.10173
Activation energy at 3 eV, classical G: 0.1121 eV
Activation energy at 3 eV, quantum G: 0.0384 eV
Barrier at 3 eV, curvature ratio 0.8: 0.1669 eV
Barrier at 3 eV, curvature ratio 1.2: 0.1000 eV
Last crossing for curvature ratio 0.8: 10.0 eV
4H-SiC: rough gap 3.2 eV, second release -0.2 eV
  second-path barrier: 0.60500 eV
Si: rough gap 1.1 eV, second release 1.9 eV
  second-path barrier: 0.00125 eV
Second path/direct path per state, 4H-SiC: 1.13e-08
Second path/direct path per state, Si: 34.1
Trap depth: 1.0 nm; zero-field release: 2.4 eV
Oxide fields: 4 and 6 MV/cm
Rough breakdown field: 10 MV/cm
Releases at these fields: 2.80 and 3.00 eV
Barriers: 0.0800, 0.1250 eV
Field-driven G ratio, classical: 0.1754
Field-driven G ratio, quantum: 0.2958
Hole barrier: 2.9 eV; oxide mass: 0.5 electron masses
Electronic tunnelling gain: 1.254
Hole density gain: 1.500
Total capture ratio: 0.556
Total capture ratio, hard phonon: 0.885
Hole density at high field: 1.29e+13 1/cm2
Hole Fermi energy from subband edge: 0.0217 eV
Carrier-spread factor at 3 eV, classical: 0.738
Subband shifts: 0.147, 0.192 eV
```
